**Silicide growth through coarsening grain boundaries**

For a silicide layer fed by grain-boundary diffusion, the program tests L² = L₀² + (4A/k)(d − d₀), where L is thickness, L₀ its initial value, d grain size, d₀ its initial value and k the constant in d² = d₀² + kt. Here A = 2δD_bΔμ/(k_BT), with boundary width δ, boundary diffusivity D_b and chemical-potential drop Δμ per metal atom. Assertions compare this law, and the local exponent (1 + d₀/d)/4 for L₀ = 0, with numerical integration of the coupled rate equations. Further assertions cover the boundary area fraction, metal storage with a time-dependent diffusivity, grains that coarsen from their own time of formation, lattice diffusion, and grains that stop growing or keep pace with the thickness. For the model parameters, the thickness after 10 h is 185 nm, against 555 nm if the grains stay at 5 nm. The local exponent falls from 0.491 at 10 s to 0.265 at 10 h. Among the neglected effects sized at 10 h, younger grains near the growing interface and grain growth stopped at 50 nm are the largest, raising the thickness by 7.7% and 7.4% when taken separately. At 10 s the assumed interface reaction lowers the thickness by 27%, so the early diffusion-controlled regime is strongly disturbed.

## Check in Python

```python
"""Silicide growth fed by grain-boundary diffusion while the grains coarsen.

Result under test: if L dL/dt = A/d and d^2 = d0^2 + k t, then
    L^2 = L0^2 + (4 A/k)(d - d0),
and for L0 = 0 the local exponent dlnL/dlnt = (1 + d0/d)/4 falls from
1/2 to 1/4.  For constant d the law is L^2 = L0^2 + 2 A t/d.
L: silicide thickness, d: grain size, d0: initial grain size, t: time,
k: grain-growth constant, A = 2 delta Db dmu/(kB T), delta: boundary width,
Db: boundary diffusivity, dmu: drop of metal chemical potential per atom.
Working units: nm, s, eV, K.  Parameters are round model values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import beta, erf

temperature = 570.0
dmu = 0.7
delta = 0.5
Db = 1.5
d0 = 5.0
k = 0.2
lattice_D = 1e-4          # lattice diffusivity, nm^2/s
reaction_speed = 0.1      # interface speed per unit dmu/(kB T), nm/s
homogeneity = 0.01        # fractional range of metal concentration
jump = 0.25               # atomic jump length, nm
kBT = constants.k * temperature / constants.e
drive = dmu / kBT
A = 2 * delta * Db * drive
hour = 3600.0
t_end = 10 * hour


def grain(t):
    return np.sqrt(d0**2 + k * t)


def thickness(t, start=0.0, Dl=0.0):
    return np.sqrt(start**2 + 4 * A / k * (grain(t) - d0)
                   + 2 * drive * Dl * t)


def grow(times, start=0.1, Dl=0.0, speed=np.inf, coarsening=k):
    """Integrate the coupled rate equations for thickness and grain size."""
    def rates(t, y):
        L, d = y
        D_eff = 2 * delta * Db / d + Dl
        return [drive / (L / D_eff + 1 / speed), coarsening / (2 * d)]
    sol = solve_ivp(rates, (0, times[-1]), [start, d0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0]


def numerical_exponent(t, **options):
    L = grow(np.array([t / 1.01, t * 1.01]), **options)
    return np.log(L[1] / L[0]) / np.log(1.01**2)


# Boundary area fraction, counted on a point grid inside one grain
axis = np.linspace(-0.6, 0.6, 2000)
X, Y = np.meshgrid(axis, axis)
ratio = 0.1
for angles in ([0, np.pi / 2], [0, np.pi / 3, 2 * np.pi / 3]):
    reach = np.zeros_like(X)
    for a in angles:
        reach = np.maximum(reach, abs(X * np.cos(a) + Y * np.sin(a)))
    inside = reach < 0.5
    counted = np.mean(reach[inside] > 0.5 * (1 - ratio))
    # tolerance: the pixel size limits the counted area
    assert abs(counted - (1 - (1 - ratio)**2)) < 3e-3

# Closed thickness laws against integration of the rate equations
times = np.array([10.0, 100.0, hour, t_end])
assert np.allclose(grow(times, start=2.0), thickness(times, 2.0), rtol=1e-7)
fixed = np.sqrt(2 * A * times / d0)
assert np.allclose(grow(times, start=2.0, coarsening=0.0),
                   np.sqrt(4.0 + fixed**2), rtol=1e-7)
exponents = (1 + d0 / grain(times)) / 4
for t, n in zip(times, exponents):
    assert abs(numerical_exponent(t) - n) < 1e-3
assert abs(numerical_exponent(1e9) - 0.25) < 1e-3
assert abs(numerical_exponent(0.1, start=1e-3) - 0.5) < 1e-3
late_law = (16 * A**2 * t_end / k)**0.25
far_time = 1e10
assert abs(thickness(far_time) / (16 * A**2 * far_time / k)**0.25 - 1) < 1e-3

# Lattice diffusion: both contributions to L^2 are equal at t_lattice
t_lattice = (4 * delta * Db / lattice_D)**2 / k
L_cross = grow(np.array([t_lattice]), Dl=lattice_D)[0]
assert abs(L_cross / thickness(t_lattice, Dl=lattice_D) - 1) < 1e-6
assert abs(numerical_exponent(t_lattice, Dl=lattice_D) - 3 / 8) < 1e-3
assert abs(numerical_exponent(1e4 * t_lattice, Dl=lattice_D) - 0.5) < 5e-3

# Grain size held equal to thickness
sol = solve_ivp(lambda t, y: A / y**2, (0, 1e6), [1.0], method="DOP853",
                t_eval=[5e5, 1e6], rtol=1e-10, atol=1e-12)
n_proportional = np.log(sol.y[0, 1] / sol.y[0, 0]) / np.log(2)
assert abs(n_proportional - 1 / 3) < 1e-4


# Metal storage: moving-boundary diffusion with falling diffusivity
def stefan_root(w):
    return brentq(lambda s: np.sqrt(np.pi) * s * np.exp(s * s) * erf(s) - w,
                  1e-8, 2)


w_test = 0.2
cells = 40
h = 1 / cells
xi = np.linspace(0, 1, cells + 1)


def moving_boundary(t, y):
    L = y[0]
    c = np.concatenate(([w_test], y[1:], [0.0]))
    D = 1 / np.sqrt(1 + t)
    front_slope = (3 * c[-1] - 4 * c[-2] + c[-3]) / (2 * h)
    speed = -D * front_slope / L
    curvature = (c[2:] - 2 * c[1:-1] + c[:-2]) / h**2
    slope = (c[2:] - c[:-2]) / (2 * h)
    change = D * curvature / L**2 + xi[1:-1] * speed / L * slope
    return np.concatenate(([speed], change))


initial = np.concatenate(([0.05], w_test * (1 - xi[1:-1])))
sol = solve_ivp(moving_boundary, (0, 1e4), initial, method="BDF",
                rtol=1e-7, atol=1e-10)
assert sol.success
tau = quad(lambda t: 1 / np.sqrt(1 + t), 0, 1e4, limit=200)[0]
stefan_ratio = sol.y[0, -1]**2 / (4 * stefan_root(w_test)**2 * tau)
# tolerance: mesh error and the short initial transient
assert abs(stefan_ratio - 1) < 2e-3


# Every depth coarsens only from the time when it was formed
def march(L_max, steps):
    L = np.linspace(0, L_max, steps + 1)
    step = L[1]
    born = np.zeros(steps + 1)

    def slowness(i, t):
        sizes = np.sqrt(d0**2 + k * (t - born[:i + 1]))
        return step * (sizes.sum() - 0.5 * (sizes[0] + sizes[-1])) / A

    for i in range(steps):
        first = slowness(i, born[i])
        born[i + 1] = born[i] + step * first
        second = slowness(i + 1, born[i + 1])
        born[i + 1] = born[i] + step * (first + second) / 2
    return L, born


age_integral = quad(lambda u: np.sqrt(1 - u**4), 0, 1)[0]
assert abs(age_integral - beta(0.25, 1.5) / 4) < 1e-7
L_far, t_far = march(np.sqrt(4 * A / k * 400 * d0), 2000)
age_factor = L_far[-1] / thickness(t_far[-1])
# tolerance: remaining memory of d0, of relative order d0/d
assert abs(age_factor - age_integral**-0.5) < 4e-3
n_age = np.log(L_far[-1] / L_far[-200]) / np.log(t_far[-1] / t_far[-200])
assert abs(n_age - 0.25) < 2e-3
L_grid, t_grid = march(250.0, 2000)
L_age = np.interp(t_end, t_grid, L_grid)
L_coarse, t_coarse = march(250.0, 1000)
age_shift = abs(L_age - np.interp(t_end, t_coarse, L_coarse))
assert age_shift < 0.05

# Sizes of the other neglected effects
L_end = thickness(t_end)
d_end = grain(t_end)


def percent(L):
    return 100 * (L / L_end - 1)


width_loss = quad(lambda t: 2 * drive * Db * (delta / grain(t))**2,
                  0, t_end, limit=200)[0]
L_width = np.sqrt(L_end**2 - width_loss)
L_lattice = thickness(t_end, Dl=lattice_D)
sample = np.array([10.0, t_end])
L_plain = grow(sample)
L_react = grow(sample, speed=reaction_speed)
react_percent = 100 * (L_react / L_plain - 1)
storage_percent = 100 * (np.sqrt(2 * stefan_root(homogeneity)**2
                                 / homogeneity) - 1)
bias_10 = drive * jump / 10.0
bias_end = drive * jump / L_end
bias_percent = 100 * (np.sinh(bias_10 / 2) / (bias_10 / 2) - 1)

# Grain growth that stops at ten times the initial size
d_stop = 10 * d0
t_stop = (d_stop**2 - d0**2) / k


def frozen_thickness(t):
    part1 = quad(lambda s: 2 * A / grain(s), 0, t_stop, limit=200)[0]
    return np.sqrt(part1 + 2 * A * (t - t_stop) / d_stop)


L_frozen = frozen_thickness(t_end)
n_frozen = (np.log(frozen_thickness(1.01 * t_end)
                   / frozen_thickness(t_end / 1.01)) / np.log(1.01**2))
n_frozen_late = (np.log(frozen_thickness(2e8) / frozen_thickness(1e8))
                 / np.log(2))
assert n_frozen > exponents[-1] + 0.05
assert abs(n_frozen_late - 0.5) < 1e-3
scale = 4 * A / k
d_equal = (scale + np.sqrt(scale**2 - 4 * scale * d0)) / 2
t_equal = (d_equal**2 - d0**2) / k
assert abs(thickness(t_equal) / grain(t_equal) - 1) < 1e-9
n_fit = np.log(L_end / thickness(hour)) / np.log(10)

print(f"temperature = {temperature:.0f} K, kB T = {kBT:.5f} eV")
print(f"chemical potential drop = {dmu:.2f} eV, over kB T = {drive:.3f}")
print(f"boundary width = {delta:.2f} nm, diffusivity = {Db:.2f} nm^2/s")
print(f"initial grain = {d0:.1f} nm, growth constant k = {k:.2f} nm^2/s")
print(f"A = {A:.3f} nm^3/s, 4A/k = {scale:.1f} nm")
print(f"initial boundary area fraction 2 delta/d0 = {2*delta/d0:.3f}")
print("time (s), grain (nm), L (nm), L for fixed grains (nm), exponent")
for t, Lf, n in zip(times, fixed, exponents):
    print(f"{t:8.0f} {grain(t):8.2f} {thickness(t):8.2f} {Lf:8.2f} {n:7.4f}")
print(f"late-time t^(1/4) formula at 10 h: L = {late_law:.2f} nm")
print(f"two-point exponent from 1 h to 10 h = {n_fit:.4f}")
print(f"exponent 10% above 1/4: d = {d_stop:.1f} nm at t = {t_stop:.0f} s")
print(f"main result at 10 h: L = {L_end:.2f} nm = {L_end/1000:.4f} um")
print(f"younger grains: integral I = {age_integral:.5f}")
print(f"younger grains: late factor I^(-1/2) = {age_integral**-0.5:.4f}")
print(f"younger grains: marched far factor = {age_factor:.4f}")
print(f"younger grains: marched far exponent = {n_age:.4f}")
print(f"younger grains at 10 h: L = {L_age:.2f} nm, {percent(L_age):+.2f} %")
print(f"younger grains: shift on halving the mesh step = {age_shift:.5f} nm")
print(f"finite boundary width, change of L at 10 h = {percent(L_width):+.2f} %")
print(f"lattice diffusivity = {lattice_D:.1e} nm^2/s")
print(f"lattice diffusion, change of L at 10 h = {percent(L_lattice):+.2f} %")
print(f"lattice and boundary terms equal at t = {t_lattice:.2e} s")
print(f"interface reaction speed parameter = {reaction_speed:.2f} nm/s")
print(f"interface reaction, change of L at 10 s = {react_percent[0]:+.2f} %")
print(f"interface reaction, change of L at 10 h = {react_percent[1]:+.3f} %")
print(f"homogeneity range w = {homogeneity:.3f}")
print(f"metal storage, change of L = {storage_percent:+.3f} %")
print(f"moving-boundary test, w = {w_test:.1f}: L^2 ratio = {stefan_ratio:.5f}")
print(f"jump length = {jump:.2f} nm")
print(f"jump bias / kB T: {bias_10:.3f} at L = 10 nm, {bias_end:.4f} at 10 h")
print(f"nonlinear jump-rate increase at L = 10 nm = {bias_percent:.2f} %")
print(f"grain size / thickness at 10 h = {d_end/L_end:.3f}")
print(f"grain size equals thickness: {d_equal:.1f} nm at t = {t_equal:.2e} s")
print(f"grains stopped at {d_stop:.0f} nm: L at 10 h = {L_frozen:.2f} nm")
print(f"grains stopped: change of L at 10 h = {percent(L_frozen):+.2f} %")
print(f"grains stopped: exponent at 10 h = {n_frozen:.4f}")
print(f"grain size held equal to thickness: exponent = {n_proportional:.4f}")
print("all assertions hold")
```

Running it gives:

```
temperature = 570 K, kB T = 0.04912 eV
chemical potential drop = 0.70 eV, over kB T = 14.251
boundary width = 0.50 nm, diffusivity = 1.50 nm^2/s
initial grain = 5.0 nm, growth constant k = 0.20 nm^2/s
A = 21.377 nm^3/s, 4A/k = 427.5 nm
initial boundary area fraction 2 delta/d0 = 0.200
time (s), grain (nm), L (nm), L for fixed grains (nm), exponent
      10     5.20     9.16     9.25  0.4906
     100     6.71    27.02    29.24  0.4363
    3600    27.29    97.63   175.45  0.2958
   36000    85.00   184.94   554.82  0.2647
late-time t^(1/4) formula at 10 h: L = 190.47 nm
two-point exponent from 1 h to 10 h = 0.2774
exponent 10% above 1/4: d = 50.0 nm at t = 12375 s
main result at 10 h: L = 184.94 nm = 0.1849 um
younger grains: integral I = 0.87402
younger grains: late factor I^(-1/2) = 1.0696
younger grains: marched far factor = 1.0706
younger grains: marched far exponent = 0.2504
younger grains at 10 h: L = 199.14 nm, +7.68 %
younger grains: shift on halving the mesh step = 0.00063 nm
finite boundary width, change of L at 10 h = -0.44 %
lattice diffusivity = 1.0e-04 nm^2/s
lattice diffusion, change of L at 10 h = +0.15 %
lattice and boundary terms equal at t = 4.50e+09 s
interface reaction speed parameter = 0.10 nm/s
interface reaction, change of L at 10 s = -26.83 %
interface reaction, change of L at 10 h = -0.520 %
homogeneity range w = 0.010
metal storage, change of L = -0.166 %
moving-boundary test, w = 0.2: L^2 ratio = 1.00006
jump length = 0.25 nm
jump bias / kB T: 0.356 at L = 10 nm, 0.0193 at 10 h
nonlinear jump-rate increase at L = 10 nm = 0.53 %
grain size / thickness at 10 h = 0.460
grain size equals thickness: 422.5 nm at t = 8.92e+05 s
grains stopped at 50 nm: L at 10 h = 198.60 nm
grains stopped: change of L at 10 h = +7.38 %
grains stopped: exponent at 10 h = 0.3902
grain size held equal to thickness: exponent = 0.3333
all assertions hold
```
